# Radial Dirac Equations in a Central Field, Derived Two Ways: test program

```python
"""
Separation of the central-field Dirac equation, Hartree atomic units.

Result under test: with H = c alpha.p + beta c^2 + V(r), E = eps + c^2 and
    psi = (1/r) ( P(r) chi(kappa,m) ; i Q(r) chi(-kappa,m) ),
the equation H psi = E psi is equivalent to
    P' = -kappa P/r + (2c + (eps - V)/c) Q
    Q' =  kappa Q/r - ((eps - V)/c) P.
chi(kappa,m): spin-angle function, j = |kappa| - 1/2;
l = kappa for kappa > 0 and l = -kappa - 1 for kappa < 0.
sigma: Pauli matrices; L: orbital angular momentum; sigma_r = sigma.r/r.
Example: one electron in V = -Z/r, point charge, Z = 80.
"""
from math import factorial, pi, sqrt
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import brentq
from scipy.special import lpmv

C = 1.0 / constants.fine_structure
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
Z = 80.0
R_START, R_MATCH, R_MAX = 1e-7, 0.04, 0.7
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
KAPPAS = (-1, 1, -2, 2, -3, 3)


def upper_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


def projections(kappa):
    return np.arange(-abs(kappa) + 0.5, abs(kappa), 1.0)


def radius(points):
    return np.sqrt(np.sum(points**2, axis=0))


def harmonic(l, m, points):
    """Spherical harmonic with the Condon-Shortley phase."""
    if abs(m) > l:
        return np.zeros(points.shape[1], dtype=complex)
    if m < 0:
        return (-1) ** m * np.conj(harmonic(l, -m, points))
    norm = sqrt((2 * l + 1) / (4 * pi) * factorial(l - m) / factorial(l + m))
    phi = np.arctan2(points[1], points[0])
    cos_theta = points[2] / radius(points)
    return norm * lpmv(m, l, cos_theta) * np.exp(1j * m * phi)


def spin_angle(kappa, m, points):
    l = upper_l(kappa)
    plus = sqrt((l + 0.5 + m) / (2 * l + 1))
    minus = sqrt((l + 0.5 - m) / (2 * l + 1))
    up, down = (plus, minus) if kappa < 0 else (-minus, plus)
    return np.array([up * harmonic(l, int(round(m - 0.5)), points),
                     down * harmonic(l, int(round(m + 0.5)), points)])


def gradient(func, points, step):
    """Sixth-order central differences along x, y, z."""
    parts = []
    for axis in range(3):
        total = 0
        for k, weight in ((1, 3 / 4), (2, -3 / 20), (3, 1 / 60)):
            shift = np.zeros((3, 1))
            shift[axis] = k * step
            total = total + weight * (func(points + shift)
                                      - func(points - shift))
        parts.append(total / step)
    return np.array(parts)


def sigma_p(func, points, step):
    return -1j * np.einsum("kab,kbn->an", PAULI, gradient(func, points, step))


def sigma_l(func, points, step):
    slopes = gradient(func, points, step)
    orbital_l = -1j * np.cross(points[:, None, :], slopes, axis=0)
    return np.einsum("kab,kbn->an", PAULI, orbital_l)


def four_spinor(radial, kappa, m):
    def psi(points):
        r = radius(points)
        p, q = radial(r)
        return np.concatenate([p / r * spin_angle(kappa, m, points),
                               1j * q / r * spin_angle(-kappa, m, points)])
    return psi


def dirac_minus_rest(psi, points, potential, c, step):
    """Unseparated Cartesian operator H - c^2 acting on a four-spinor."""
    value = psi(points)
    v = potential(radius(points))
    upper = c * sigma_p(lambda x: psi(x)[2:], points, step) + v * value[:2]
    lower = (c * sigma_p(lambda x: psi(x)[:2], points, step)
             + (v - 2 * c**2) * value[2:])
    return np.concatenate([upper, lower])


# --- Angular relations on the unit sphere ---------------------------------
nodes, node_weights = np.polynomial.legendre.leggauss(12)
azimuth = 2 * pi * (np.arange(16) + 0.5) / 16
cos_t, phi_t = [a.ravel() for a in np.meshgrid(nodes, azimuth, indexing="ij")]
sin_t = np.sqrt(1 - cos_t**2)
sphere = np.array([sin_t * np.cos(phi_t), sin_t * np.sin(phi_t), cos_t])
sphere_weights = np.repeat(node_weights, 16) * 2 * pi / 16
sigma_r = np.einsum("kab,kn->abn", PAULI, sphere)
lower_l = {}
for kappa in KAPPAS:
    for m in projections(kappa):
        chi = spin_angle(kappa, m, sphere)
        partner = spin_angle(-kappa, m, sphere)
        assert abs(np.sum(sphere_weights * np.abs(chi)**2) - 1) < 1e-12
        assert abs(np.sum(sphere_weights * np.conj(chi) * partner)) < 1e-12
        action = sigma_l(lambda x: spin_angle(kappa, m, x), sphere, 0.01)
        assert np.max(np.abs(action + (kappa + 1) * chi)) < 1e-7
        rotated = np.einsum("abn,bn->an", sigma_r, chi)
        assert np.max(np.abs(rotated + partner)) < 1e-12
        # Which orbital l does sigma.p produce? Project on harmonics.
        image = sigma_p(lambda x: np.exp(-0.5 * radius(x))
                        * spin_angle(kappa, m, x), sphere, 0.01)
        content = np.array([sum(
            np.sum(np.abs(np.sum(sphere_weights * image
                                 * np.conj(harmonic(l, ml, sphere)),
                                 axis=1))**2)
            for ml in range(-l, l + 1)) for l in range(6)])
        total = np.sum(sphere_weights * np.abs(image)**2)
        found = int(np.argmax(content))
        assert abs(content[found] / total - 1) < 1e-8
        assert found == (kappa - 1 if kappa > 0 else -kappa)
        lower_l[kappa] = found

# --- Separation for arbitrary P, Q and a screened potential ---------------
rng = np.random.default_rng(4)


def random_points(r_low, r_high, count):
    directions = rng.normal(size=(3, count))
    return directions / radius(directions) * rng.uniform(r_low, r_high, count)


def trial(r):
    return (r**1.3 * np.exp(-1.1 * r),
            r**1.7 * (1 - 0.4 * r) * np.exp(-0.8 * r))


def screened(r):
    return -3 * np.exp(-0.5 * r) / r


c_trial = 2.0
points = random_points(0.9, 2.0, 30)
r = radius(points)
p, q = trial(r)
dp = p * (1.3 / r - 1.1)
dq = q * (1.7 / r - 0.8) - 0.4 * r**1.7 * np.exp(-0.8 * r)
separation_error = 0.0
for kappa in KAPPAS:
    for m in projections(kappa):
        direct = dirac_minus_rest(four_spinor(trial, kappa, m), points,
                                  screened, c_trial, 0.01)
        top = screened(r) * p - c_trial * (dq - kappa * q / r)
        bottom = (c_trial * (dp + kappa * p / r)
                  + (screened(r) - 2 * c_trial**2) * q)
        separated = np.concatenate([
            top / r * spin_angle(kappa, m, points),
            1j * bottom / r * spin_angle(-kappa, m, points)])
        error = np.max(np.abs(direct - separated)) / np.max(np.abs(direct))
        separation_error = max(separation_error, error)
assert separation_error < 1e-7

# --- Elimination of Q at large c gives the Schroedinger radial operator ----
rs, cs = sp.symbols("r c", positive=True)
Ps = sp.Function("P")(rs)
for kappa in KAPPAS:
    l = upper_l(kappa)
    Qs = (sp.diff(Ps, rs) + kappa * Ps / rs) / (2 * cs)
    kinetic = -cs * (sp.diff(Qs, rs) - kappa * Qs / rs)
    expected = -sp.diff(Ps, rs, 2) / 2 + l * (l + 1) * Ps / (2 * rs**2)
    assert sp.simplify(kinetic - expected) == 0


# --- Radial bound states in V = -Z/r, integrated in x = ln r ---------------
def integrate(kappa, eps, c, dense=False):
    gamma = sqrt(kappa**2 - (Z / c)**2)

    def slope(x, y):
        r = np.exp(x)
        local = eps + Z / r
        return [-kappa * y[0] + r * (2 * c + local / c) * y[1],
                kappa * y[1] - r * local / c * y[0]]

    origin = [Z / c, gamma + kappa] if kappa > 0 else [gamma - kappa, -Z / c]
    tail = [1.0, -sqrt(-eps / (2 * c**2 + eps))]
    options = dict(method="DOP853", rtol=1e-11, atol=1e-14,
                   dense_output=dense, max_step=0.05 if dense else np.inf)
    middle = np.log(R_MATCH)
    outward = solve_ivp(slope, (np.log(R_START), middle), origin, **options)
    inward = solve_ivp(slope, (np.log(R_MAX), middle), tail, **options)
    assert outward.success and inward.success
    return outward, inward


def mismatch(eps, kappa, c):
    outward, inward = integrate(kappa, eps, c)
    a = outward.y[:, -1] / np.linalg.norm(outward.y[:, -1] * [1, c])
    b = inward.y[:, -1] / np.linalg.norm(inward.y[:, -1] * [1, c])
    return c * (a[0] * b[1] - a[1] * b[0])


def level(kappa, low, high, c):
    return brentq(mismatch, low, high, args=(kappa, c), xtol=1e-8, rtol=1e-13)


scan = np.linspace(-5000, -600, 12)
levels = {}
for kappa in (-1, 1, -2):
    signs = np.sign([mismatch(e, kappa, C) for e in scan])
    brackets = np.nonzero(signs[1:] != signs[:-1])[0]
    levels[kappa] = [level(kappa, scan[i], scan[i + 1], C) for i in brackets]
assert [len(levels[k]) for k in (-1, 1, -2)] == [2, 1, 1]
assert abs(levels[-1][1] - levels[1][0]) < 1e-4


def make_orbital(kappa, eps):
    outward, inward = integrate(kappa, eps, C, dense=True)
    scale = outward.y[0, -1] / inward.y[0, -1]

    def raw(r):
        values = np.empty((2, len(r)))
        near = r <= R_MATCH
        if near.any():
            values[:, near] = outward.sol(np.log(r[near]))
        if (~near).any():
            values[:, ~near] = scale * inward.sol(np.log(r[~near]))
        return values

    x = np.linspace(np.log(R_START), np.log(R_MAX), 6001)
    r = np.exp(x)
    values = raw(r)
    norm = simpson(np.sum(values**2, axis=0) * r, x=x)
    q_weight = simpson(values[1]**2 * r, x=x) / norm
    crossings = [int(np.sum(np.sign(v[1:]) != np.sign(v[:-1])))
                 for v in values]
    return (lambda s: raw(s) / sqrt(norm)), q_weight, crossings


states = {"1s1/2": (-1, levels[-1][0]), "2s1/2": (-1, levels[-1][1]),
          "2p1/2": (1, levels[1][0]), "2p3/2": (-2, levels[-2][0])}
orbitals = {}
cartesian_error = 0.0
for name, (kappa, eps) in states.items():
    orbitals[name] = make_orbital(kappa, eps)
    for limits in ((0.01, 0.03), (0.05, 0.09)):
        points = random_points(*limits, 20)
        psi = four_spinor(orbitals[name][0], kappa, 0.5)
        result = dirac_minus_rest(psi, points, lambda s: -Z / s, C, 2e-4)
        wanted = eps * psi(points)
        error = np.max(np.abs(result - wanted)) / np.max(np.abs(wanted))
        cartesian_error = max(cartesian_error, error)
assert cartesian_error < 1e-5

# --- Node-free closed form for kappa < 0 -----------------------------------
closed = {}
for name in ("1s1/2", "2p3/2"):
    kappa, eps = states[name]
    k = abs(kappa)
    gamma = sqrt(k**2 - (Z / C)**2)
    ratio = -(Z / C) / (gamma + k)
    closed[name] = (C**2 * (gamma / k - 1), gamma, ratio)
    assert abs(eps / closed[name][0] - 1) < 1e-7
    r = np.array([0.005, 0.0125, 0.03, 0.06])
    p, q = orbitals[name][0](r)
    assert np.max(np.abs(q / p - ratio)) < 1e-7
    shape = r**gamma * np.exp(-Z * r / k)
    assert np.max(np.abs(p / shape / (p[0] / shape[0]) - 1)) < 1e-6
    assert abs(orbitals[name][1] - ratio**2 / (1 + ratio**2)) < 1e-7

# --- Nonrelativistic limit: same solver, c multiplied by 100 ---------------
limit = {"1s1/2": level(-1, -3300, -3100, 100 * C),
         "2p1/2": level(1, -850, -750, 100 * C),
         "2p3/2": level(-2, -850, -750, 100 * C)}
for name, value in limit.items():
    assert abs(value / (-Z**2 / (2 * int(name[0])**2)) - 1) < 1e-4

# --- Term-by-term insertion of the 1s functions at r = 1/Z -----------------
r0 = 1 / Z
p0, q0 = orbitals["1s1/2"][0](np.array([r0]))[:, 0]
eps0 = states["1s1/2"][1]
local0 = eps0 + Z / r0
p_terms = (p0 / r0, (2 * C + local0 / C) * q0)
q_terms = (-q0 / r0, -local0 / C * p0)
log_slope = closed["1s1/2"][1] / r0 - Z
assert abs(sum(p_terms) - log_slope * p0) < 1e-5 * abs(p_terms[0])
assert abs(sum(q_terms) - log_slope * q0) < 1e-5 * abs(q_terms[0])

# --- Output ----------------------------------------------------------------
print(f"speed of light c = {C:.6f} a.u.")
print(f"nuclear charge Z = {Z:.0f}, Z/c = {Z / C:.6f} (dimensionless)")
for kappa in KAPPAS:
    print(f"kappa {kappa:+d}: j = {2 * abs(kappa) - 1}/2, "
          f"l upper = {upper_l(kappa)}, l lower = {lower_l[kappa]}")
print(f"separation test, largest relative error = {separation_error:.1e}")
print(f"Cartesian eigenstate test, largest rel. error = {cartesian_error:.1e}")
print(f"scan window: {scan[0]:.0f} to {scan[-1]:.0f} hartree")
for kappa in (-1, 1, -2):
    print(f"levels found in window for kappa {kappa:+d}: {len(levels[kappa])}")
for name, (kappa, eps) in states.items():
    _, weight, crossings = orbitals[name]
    print(f"{name}: kappa {kappa:+d}, eps = {eps:.4f} hartree")
    print(f"  weight of Q = {weight:.5f}, nodes P, Q = "
          f"{crossings[0]}, {crossings[1]}")
for name, (energy, gamma, ratio) in closed.items():
    print(f"{name} closed form: eps = {energy:.4f} hartree")
    print(f"  gamma = {gamma:.6f}, Q/P = {ratio:.6f} (dimensionless)")
for name, value in limit.items():
    print(f"{name} with 100 c: eps = {value:.4f} hartree")
print(f"Schroedinger n=1: {-Z**2 / 2:.1f} hartree")
print(f"Schroedinger n=2: {-Z**2 / 8:.1f} hartree")
splitting = states["2p3/2"][1] - states["2p1/2"][1]
print(f"2p3/2 - 2p1/2 splitting = {splitting:.4f} hartree")
print(f"  the same splitting = {splitting * HARTREE_EV / 1000:.4f} keV")
print(f"1s1/2 energy = {eps0 * HARTREE_EV / 1000:.3f} keV")
print(f"1s at r = {r0:.4f} bohr: P = {p0:.5f}, Q = {q0:.5f} bohr^-1/2")
print(f"  eps - V = {local0:.4f} hartree")
print(f"  2c + (eps-V)/c = {2 * C + local0 / C:.4f} a.u.")
print(f"  -kappa P/r = {p_terms[0]:.3f} bohr^-3/2")
print(f"  (2c+(eps-V)/c) Q = {p_terms[1]:.3f} bohr^-3/2")
print(f"  sum = {sum(p_terms):.3f} bohr^-3/2")
print(f"  P' from closed form = {log_slope * p0:.3f} bohr^-3/2")
print(f"  kappa Q/r = {q_terms[0]:.3f} bohr^-3/2")
print(f"  -((eps-V)/c) P = {q_terms[1]:.3f} bohr^-3/2")
print(f"  sum = {sum(q_terms):.3f} bohr^-3/2")
print(f"  Q' from closed form = {log_slope * q0:.3f} bohr^-3/2")
print("no test failed")
```

Running it gives:

```
speed of light c = 137.035999 a.u.
nuclear charge Z = 80, Z/c = 0.583788 (dimensionless)
kappa -1: j = 1/2, l upper = 0, l lower = 1
kappa +1: j = 1/2, l upper = 1, l lower = 0
kappa -2: j = 3/2, l upper = 1, l lower = 2
kappa +2: j = 3/2, l upper = 2, l lower = 1
kappa -3: j = 5/2, l upper = 2, l lower = 3
kappa +3: j = 5/2, l upper = 3, l lower = 2
separation test, largest relative error = 6.0e-10
Cartesian eigenstate test, largest rel. error = 1.0e-08
scan window: -5000 to -600 hartree
levels found in window for kappa -1: 2
levels found in window for kappa +1: 1
levels found in window for kappa -2: 1
1s1/2: kappa -1, eps = -3532.1921 hartree
  weight of Q = 0.09405, nodes P, Q = 0, 0
2s1/2: kappa -1, eps = -904.8478 hartree
  weight of Q = 0.02409, nodes P, Q = 1, 1
2p1/2: kappa +1, eps = -904.8478 hartree
  weight of Q = 0.02409, nodes P, Q = 0, 1
2p3/2: kappa -2, eps = -817.8075 hartree
  weight of Q = 0.02177, nodes P, Q = 0, 0
1s1/2 closed form: eps = -3532.1921 hartree
  gamma = 0.811906, Q/P = -0.322196 (dimensionless)
2p3/2 closed form: eps = -817.8075 hartree
  gamma = 1.912901, Q/P = -0.149196 (dimensionless)
1s1/2 with 100 c: eps = -3200.0273 hartree
2p1/2 with 100 c: eps = -800.0085 hartree
2p3/2 with 100 c: eps = -800.0017 hartree
Schroedinger n=1: -3200.0 hartree
Schroedinger n=2: -800.0 hartree
2p3/2 - 2p1/2 splitting = 87.0403 hartree
  the same splitting = 2.3685 keV
1s1/2 energy = -96.116 keV
1s at r = 0.0125 bohr: P = 6.44471, Q = -2.07646 bohr^-1/2
  eps - V = 2867.8079 hartree
  2c + (eps-V)/c = 294.9994 a.u.
  -kappa P/r = 515.577 bohr^-3/2
  (2c+(eps-V)/c) Q = -612.554 bohr^-3/2
  sum = -96.977 bohr^-3/2
  P' from closed form = -96.977 bohr^-3/2
  kappa Q/r = 166.117 bohr^-3/2
  -((eps-V)/c) P = -134.871 bohr^-3/2
  sum = 31.246 bohr^-3/2
  Q' from closed form = 31.246 bohr^-3/2
no test failed
```
